# Error of the linear gated-plasmon formula at finite gate distance: a numerical check

```python
"""
Result under test: for a thin electron sheet at distance d from a metal gate,
with one permittivity kappa everywhere, the linear gated-plasmon frequency
    w_lin = q sqrt(4 pi n d / (kappa m))
exceeds the full electrostatic frequency
    w_full = sqrt((2 pi n q / (kappa m)) (1 - exp(-2 q d)))
by about 15 percent when q d = 0.3.
Atomic units: n sheet density, m mass, q wavevector, w angular frequency.
The example is a gated GaAs channel with rough typical parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def overestimate_ratio(qd):
    """w_lin / w_full from the derived formula."""
    return np.sqrt(2 * qd / (1 - np.exp(-2 * qd)))


def grid_frequency_squared(qd, kappa_barrier, kappa_below, cells_to_gate):
    """Lowest plasmon w^2 from a Poisson grid and discretised fluid equations.

    Units d = 1 and n/m = 1. One wavelength is periodic along x; the gate and
    a remote plane at depth 8/q are held at zero potential.
    """
    nx = 64
    dx = 2 * np.pi / qd / nx
    dz = 1.0 / cells_to_gate
    rows_below = int(round(8 / qd / dz))
    nz = cells_to_gate - 1 + 1 + rows_below
    sheet = cells_to_gate - 1          # row index, counted down from the gate
    index = np.arange(nz * nx).reshape(nz, nx)
    # permittivity of the vertical link above each row
    link = np.where(np.arange(nz + 1) <= sheet, kappa_barrier, kappa_below)
    row_kappa = 0.5 * (link[:-1] + link[1:])
    vertical = link * dx / dz
    horizontal = row_kappa * dz / dx
    diagonal = np.repeat(vertical[:-1] + vertical[1:] + 2 * horizontal, nx)
    rows = [index.ravel()]
    cols = [index.ravel()]
    vals = [diagonal]
    for shift in (-1, 1):
        rows.append(index.ravel())
        cols.append(np.roll(index, shift, axis=1).ravel())
        vals.append(-np.repeat(horizontal, nx))
    upper, lower = index[:-1].ravel(), index[1:].ravel()
    coupling = -np.repeat(vertical[1:-1], nx)
    rows += [upper, lower]
    cols += [lower, upper]
    vals += [coupling, coupling]
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols)))).tocsc()
    source = np.zeros((nz * nx, nx))
    source[index[sheet], np.arange(nx)] = 4 * np.pi * dx
    green = splu(matrix).solve(source)[index[sheet]]
    eye = np.eye(nx)
    second = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / dx**2
    dynamics = -second @ green
    values = np.linalg.eigvalsh(0.5 * (dynamics + dynamics.T))
    return values[1]                   # values[0] is the uniform zero mode


# ---------- tests of the general result ----------
QD = 0.3
lin_sq = 4 * np.pi * QD**2             # linear formula, d = n/m = kappa = 1
grid_uniform = grid_frequency_squared(QD, 1.0, 1.0, 8)
grid_ratio = np.sqrt(lin_sq / grid_uniform)
ratio = overestimate_ratio(QD)
# second-order grid error is about 0.04 percent in this ratio
assert abs(grid_ratio / ratio - 1) < 0.002
assert 0.145 < grid_ratio - 1 < 0.16

# unequal permittivities above and below the sheet
grid_mixed = grid_frequency_squared(QD, 1.0, 3.0, 8)
formula_mixed = 4 * np.pi * QD / (3.0 + 1.0 / np.tanh(QD))
assert abs(grid_mixed / formula_mixed - 1) < 0.003

# cause of the error: take away the electric flux below the sheet
grid_closed = grid_frequency_squared(QD, 1.0, 1e-6, 8)
barrier_factor = np.tanh(QD) / QD
gate_flux_share = 1 / (1 + np.tanh(QD))
assert abs(grid_closed / lin_sq / barrier_factor - 1) < 0.003
assert abs(grid_uniform / grid_closed / gate_flux_share - 1) < 0.003
closed_ratio = np.sqrt(lin_sq / grid_closed)
assert closed_ratio - 1 < 0.2 * (grid_ratio - 1)

# long-wave limit: the error fades as q d / 2
grid_small = grid_frequency_squared(0.05, 1.0, 1.0, 4)
small_ratio = np.sqrt(4 * np.pi * 0.05**2 / grid_small)
assert abs(small_ratio - 1.025) < 0.002

# real-space line charge plus image, transformed by quadrature


def line_potential(x):
    return np.log(1 + 4 / x**2)


near = quad(lambda x: np.cos(QD * x) * line_potential(x), 0, 1)[0]
far = quad(line_potential, 1, np.inf, weight='cos', wvar=QD)[0]
kernel = 2 * (near + far)
assert abs(kernel / (2 * np.pi / QD * (1 - np.exp(-2 * QD))) - 1) < 1e-6

# series of the ratio in y = q d
y = sp.symbols('y', positive=True)
inside = sp.series(2 * y / (1 - sp.exp(-2 * y)), y, 0, 4).removeO()
series = sp.series(sp.sqrt(inside), y, 0, 3).removeO()
assert sp.simplify(series - (1 + y / 2 + y**2 / 24)) == 0
series_value = float(series.subs(y, sp.Rational(3, 10)))
assert abs(series_value - ratio) < 0.001

# ---------- GaAs example ----------
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
HARTREE_MEV = const.physical_constants['Hartree energy in eV'][0] * 1e3
VELOCITY_AU = const.physical_constants['atomic unit of velocity'][0]
mass, kappa = 0.067, 12.9
density_cm2, distance_nm, q_nm = 5e11, 100.0, 0.003
temperature, mobility = 77.0, 1e5      # K, cm2/Vs
n = density_cm2 * 1e-14 * BOHR_NM**2
d = distance_nm / BOHR_NM
q = q_nm * BOHR_NM
assert abs(q * d - QD) < 1e-12
interaction = 2 * np.pi / (kappa * q) * (1 - np.exp(-2 * q * d))
w_full = np.sqrt(n * q**2 * interaction / mass)
w_lin = q * np.sqrt(4 * np.pi * n * d / (kappa * mass))
full_mev, lin_mev = w_full * HARTREE_MEV, w_lin * HARTREE_MEV
THZ_PER_MEV = 1e-3 * const.e / const.h / 1e12
w_si = np.sqrt(density_cm2 * 1e4 * const.e**2 * q_nm * 1e9
               * (1 - np.exp(-2 * QD))
               / (2 * mass * const.m_e * kappa * const.epsilon_0))
assert abs(w_si / (2 * np.pi * 1e12) / (full_mev * THZ_PER_MEV) - 1) < 1e-6

# thermal and Fermi motion: semiclassical collisionless response
kT = const.k * temperature / const.e * 1e3 / HARTREE_MEV
fermi = np.pi * n / mass
chemical = kT * np.log(np.expm1(fermi / kT))
energy = np.linspace(0, fermi + 25 * kT, 2001)
occupation = 1 / (np.exp((energy - chemical) / kT) + 1)
slope = occupation * (1 - occupation) / kT
angle_cos = np.cos((np.arange(64) + 0.5) * 2 * np.pi / 64)
qv = q * np.sqrt(2 * energy / mass)[:, None] * angle_cos[None, :]


def response(w):
    average = np.mean(qv / (w - qv), axis=1)
    return interaction * mass / np.pi * trapezoid(slope * average, energy) - 1


w_thermal = brentq(response, 0.95 * w_full, 1.3 * w_full)
mean_energy = (trapezoid(energy * occupation, energy)
               / trapezoid(occupation, energy))
w_expansion = np.sqrt(w_full**2 + 3 * mean_energy * q**2 / mass)
assert abs(w_thermal / w_expansion - 1) < 0.003
thermal_factor = w_thermal / w_full

# finite thickness: density b^3 z^2 exp(-b z) / 2, b from least energy
# (one subband, infinitely high barrier, profile not polarised by the wave)
u = np.linspace(0, 30, 1201)
beyond = np.exp(-u) * (1 + u + u**2 / 2)   # charge fraction deeper than u
overlap = trapezoid(beyond**2, u)


def channel_energy(b):
    return b**2 / (8 * mass) + 2 * np.pi * n * overlap / (kappa * b)


b = minimize_scalar(channel_energy, bounds=(1e-3, 0.1), method='bounded',
                    options={'xatol': 1e-9}).x
z = u / b
weight = u**2 / 2 * np.exp(-u) * (u[1] - u[0])
assert abs(weight.sum() - 1) < 1e-5
pair = (np.exp(-q * np.abs(z[:, None] - z[None, :]))
        - np.exp(-q * (2 * d + z[:, None] + z[None, :])))
thickness_factor = np.sqrt(weight @ pair @ weight / (1 - np.exp(-2 * q * d)))
mean_depth_nm = weight @ z * BOHR_NM

# lower permittivity of the barrier
kappa_barrier = 12.0
w_mixed = np.sqrt(4 * np.pi * n * q / mass
                  / (kappa + kappa_barrier / np.tanh(q * d)))
mixed_factor = w_mixed / w_full
w_lin_barrier = q * np.sqrt(4 * np.pi * n * d / (kappa_barrier * mass))

# non-parabolic band, two-band estimate with the zero-temperature Fermi energy
gap_ev = 1.5
kinetic_ev = (fermi + b**2 / (8 * mass)) * HARTREE_MEV / 1e3
mass_rise = 2 * (1 - mass)**2 / gap_ev * kinetic_ev
mass_factor = 1 / np.sqrt(1 + mass_rise)

# collisions, drift, retardation
tau = mass * const.m_e * mobility * 1e-4 / const.e
damped = np.roots([1, 1j / (w_si * tau), -1])
collision_factor = damped.real.max()
width_mev = const.hbar / tau / const.e * 1e3
drift_cm_s = 1e7
drift_shift = q * drift_cm_s * 1e-2 / VELOCITY_AU / w_full
retardation = kappa * (w_full * const.alpha / q)**2

# gate field that holds the charge, and tunnelling through the barrier
# from the band edge at the interface; channel electrons sit at the subband
# edge, 51 to 64 meV higher, where the exponent is about 20 to 22
field_mv_cm = (density_cm2 * 1e4 * const.e / (kappa * const.epsilon_0)) / 1e8
breakdown_mv_cm = 0.4
offset_ev = 0.25
field_au = 4 * np.pi * n / kappa
height = offset_ev * 1e3 / HARTREE_MEV
exit_depth = min(d, height / field_au)
wkb = 2 * quad(lambda s: np.sqrt(max(2 * mass * (height - field_au * s), 0)),
               0, exit_depth)[0]

combined = thermal_factor * thickness_factor * mixed_factor * mass_factor

print(f"q d = {QD:.1f}")
print(f"1 - exp(-2qd) = {1 - np.exp(-2 * QD):.4f}")
print(f"(w_lin/w_full)^2 = {ratio**2:.4f}")
print(f"w_lin/w_full, formula = {ratio:.4f}")
print(f"w_lin/w_full, grid = {grid_ratio:.4f}")
print(f"w_lin/w_full, series to (qd)^2 = {series_value:.4f}")
print(f"linear above full = {100 * (ratio - 1):.1f} %")
print(f"full below linear = {100 * (1 - 1 / ratio):.1f} %")
print(f"flux share to gate = {gate_flux_share:.4f}")
print(f"barrier factor tanh(qd)/(qd) = {barrier_factor:.4f}")
print(f"product of both factors = {gate_flux_share * barrier_factor:.4f}")
print(f"grid overestimate, no flux below = {100 * (closed_ratio - 1):.1f} %")
for value in (0.05, 0.1, 0.5, 1.0):
    excess = 100 * (overestimate_ratio(value) - 1)
    print(f"overestimate at qd {value:.2f} = {excess:.1f} %")
print(f"GaAs mass = {mass} m_e, kappa = {kappa}")
print(f"density = {density_cm2:.1e} cm^-2")
print(f"gate distance = {distance_nm:.0f} nm, q = {q_nm} nm^-1")
print(f"wavelength = {2 * np.pi / q_nm:.0f} nm")
print(f"temperature = {temperature:.0f} K, mobility = {mobility:.0e} cm2/Vs")
print(f"full: {full_mev:.3f} meV = {full_mev * THZ_PER_MEV:.3f} THz")
print(f"linear: {lin_mev:.3f} meV = {lin_mev * THZ_PER_MEV:.3f} THz")
print(f"difference = {lin_mev - full_mev:.3f} meV")
print(f"Fermi energy = {fermi * HARTREE_MEV:.1f} meV")
print(f"kT = {kT * HARTREE_MEV:.2f} meV")
print(f"mean kinetic energy = {mean_energy * HARTREE_MEV:.1f} meV")
print(f"thermal/Fermi shift = {100 * (thermal_factor - 1):+.1f} %")
print(f"same, leading expansion = {100 * (w_expansion / w_full - 1):+.1f} %")
print(f"mean channel depth = {mean_depth_nm:.1f} nm")
print(f"thickness shift, rigid hard-wall profile = {100 * (thickness_factor - 1):+.1f} %")
print(f"barrier kappa = {kappa_barrier:.1f}")
print(f"barrier-kappa shift = {100 * (mixed_factor - 1):+.1f} %")
print(f"overestimate, barrier kappa in both = "
      f"{100 * (w_lin_barrier / w_mixed - 1):.1f} %")
print(f"band gap used = {gap_ev} eV, zero-temperature mass rise = {100 * mass_rise:.1f} %")
print(f"non-parabolic shift = {100 * (mass_factor - 1):+.1f} %")
print(f"these four shifts together = {100 * (combined - 1):+.1f} %")
print(f"linear formula above that estimate = "
      f"{100 * (ratio / combined - 1):.1f} %")
print(f"collision time = {tau * 1e12:.2f} ps, w tau = {w_si * tau:.1f}")
print(f"hbar/tau = {width_mev:.3f} meV")
print(f"collision shift of free decay = {100 * (collision_factor - 1):+.2f} %")
print(f"drift speed = {drift_cm_s:.0e} cm/s")
print(f"drift shift = {100 * drift_shift:.1f} %")
print(f"retardation parameter = {retardation:.1e}")
print(f"gate field = {field_mv_cm:.3f} MV/cm")
print(f"rough breakdown field = {breakdown_mv_cm} MV/cm")
print(f"barrier height = {offset_ev} eV, tunnel exponent at interface band edge = {wkb:.0f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
q d = 0.3
1 - exp(-2qd) = 0.4512
(w_lin/w_full)^2 = 1.3298
w_lin/w_full, formula = 1.1532
w_lin/w_full, grid = 1.1537
w_lin/w_full, series to (qd)^2 = 1.1538
linear above full = 15.3 %
full below linear = 13.3 %
flux share to gate = 0.7744
barrier factor tanh(qd)/(qd) = 0.9710
product of both factors = 0.7520
grid overestimate, no flux below = 1.5 %
overestimate at qd 0.05 = 2.5 %
overestimate at qd 0.10 = 5.0 %
overestimate at qd 0.50 = 25.8 %
overestimate at qd 1.00 = 52.1 %
GaAs mass = 0.067 m_e, kappa = 12.9
density = 5.0e+11 cm^-2
gate distance = 100 nm, q = 0.003 nm^-1
wavelength = 2094 nm
temperature = 77 K, mobility = 1e+05 cm2/Vs
full: 2.323 meV = 0.562 THz
linear: 2.679 meV = 0.648 THz
difference = 0.356 meV
Fermi energy = 17.9 meV
kT = 6.64 meV
mean kinetic energy = 12.4 meV
thermal/Fermi shift = +3.5 %
same, leading expansion = +3.5 %
mean channel depth = 10.2 nm
thickness shift, rigid hard-wall profile = +1.5 %
barrier kappa = 12.0
barrier-kappa shift = +2.8 %
overestimate, barrier kappa in both = 16.3 %
band gap used = 1.5 eV, zero-temperature mass rise = 3.5 %
non-parabolic shift = -1.7 %
these four shifts together = +6.2 %
linear formula above that estimate = 8.6 %
collision time = 3.81 ps, w tau = 13.4
hbar/tau = 0.173 meV
collision shift of free decay = -0.07 %
drift speed = 1e+07 cm/s
drift shift = 8.5 %
retardation parameter = 2.0e-04
gate field = 0.070 MV/cm
rough breakdown field = 0.4 MV/cm
barrier height = 0.25 eV, tunnel exponent at interface band edge = 32
ALL CHECKS PASSED
```
